# How far below ambient does a radiative cooler settle?: verification in Python

```python
"""Steady temperature of a radiatively cooled surface.

Result under test: a surface with net cooling P0 at ambient temperature and
total linearised heat-gain coefficient H settles P0/H below ambient to first
order; the full balance gives a larger drop, by about E'' (P0/H)^2 / (2 H).
Symbols: E(T) emitted flux, A absorbed flux, h_c non-radiative coefficient,
h_r = dE/dT at ambient, H = h_r + h_c, all per unit area in SI units.
"""
import numpy as np
from scipy.constants import h, c, k, sigma, R, atm
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

T_air = 300.0          # K
emissivity = 0.95
P0 = 100.0             # W/m2
H = 10.0               # W/(m2 K)
heat_capacity = 2400.0 # J/(m2 K), roughly 1 mm of aluminium

nodes, weights = np.polynomial.legendre.leggauss(400)


def band_grid(low, high):
    """Wavelengths and integration weights, uniform in log wavelength."""
    half = 0.5 * np.log(high / low)
    wavelength = np.sqrt(low * high) * np.exp(half * nodes)
    return wavelength, half * weights * wavelength


def band_emission(T, low, high):
    """Hemispherical flux of a surface emitting only between two wavelengths."""
    lam, w = band_grid(low, high)
    planck = 2 * np.pi * h * c**2 / lam**5 / np.expm1(h * c / (lam * k * T))
    return emissivity * np.sum(w * planck)


def band_slope(T, low, high):
    """Temperature derivative from the (u/sinh u)^2 form."""
    lam, w = band_grid(low, high)
    u = h * c / (2 * lam * k * T)
    slope = 2 * np.pi * c * k / lam**4 * (u / np.sinh(u))**2
    return emissivity * np.sum(w * slope)


def grey_emission(T):
    return emissivity * sigma * T**4


def steady_drop(emission, load, h_c, extra_gain=lambda T: 0.0):
    """Root of the full balance; load is the dry net cooling at ambient."""
    absorbed = emission(T_air) - load

    def net(T):
        return emission(T) - absorbed - h_c * (T_air - T) - extra_gain(T)
    return T_air - brentq(net, 100.0, T_air, xtol=1e-12)


# Grey law and its slope against direct integration of the Planck spectrum.
full = (1e-6, 1e-2)
E_air = grey_emission(T_air)
h_r = 4 * emissivity * sigma * T_air**3
assert abs(band_emission(T_air, *full) / E_air - 1) < 1e-6
fd_slope = (band_emission(T_air + 0.1, *full)
            - band_emission(T_air - 0.1, *full)) / 0.2
assert abs(fd_slope / h_r - 1) < 1e-5

h_c = H - h_r
absorbed = E_air - P0
linear_drop = P0 / H
full_drop = steady_drop(grey_emission, P0, h_c)
curvature = 12 * emissivity * sigma * T_air**2
second_order = curvature * linear_drop**2 / (2 * H)

# After the quadratic correction the error must shrink as the cube of the load.
remainders = []
for load in (10.0, 5.0):
    d = load / H
    predicted = d + curvature * d**2 / (2 * H)
    remainders.append(steady_drop(grey_emission, load, h_c) - predicted)
remainder_ratio = remainders[0] / remainders[1]
assert 7.5 < remainder_ratio < 8.5

# Band derivative, and the sign of the linear error, for different spectra.
for band in ((3e-6, 5e-6), (8e-6, 13e-6), (20e-6, 50e-6), full):
    step = 0.05
    numeric = (band_emission(T_air + step, *band)
               - band_emission(T_air - step, *band)) / (2 * step)
    analytic = band_slope(T_air, *band)
    assert abs(numeric / analytic - 1) < 1e-5
    load = 0.5 * band_emission(T_air, *band)
    drop = steady_drop(lambda T: band_emission(T, *band), load, 2.0)
    assert drop > load / (numeric + 2.0)

# Window emitter with the same P0 and the same H.
window = (8e-6, 13e-6)
E_window = band_emission(T_air, *window)
h_r_window = band_slope(T_air, *window)
assert E_window > P0 and h_r_window < H
window_drop = steady_drop(lambda T: band_emission(T, *window), P0,
                          H - h_r_window)


# Settling in time from both sides of the steady state.
def evolve(T_start, load, duration):
    gain = E_air - load

    def rate(t, y):
        T = y[0]
        return [-(grey_emission(T) - gain - h_c * (T_air - T)) / heat_capacity]
    run = solve_ivp(rate, (0, duration), [T_start], method="LSODA",
                    rtol=1e-10, atol=1e-10)
    assert run.success
    return T_air - run.y[0, -1]


tau = heat_capacity / H
for start in (T_air, T_air - 20):
    assert abs(evolve(start, P0, 25 * tau) - full_drop) < 1e-5
small_load = 1.0
small_drop = evolve(T_air, small_load, tau)
assert abs(small_drop / (small_load / H * (1 - np.exp(-1))) - 1) < 2e-3
drop_at_tau = evolve(T_air, P0, tau)

# Changed inputs.
misread_linear = P0 / (H + h_r)
misread_full = steady_drop(grey_emission, P0, H)
h_c_wind = 20.0
wind_drop = steady_drop(grey_emission, P0, h_c_wind)
sunlight = 30.0
sun_drop = steady_drop(grey_emission, P0 - sunlight, h_c)

# Dew: constant latent heat, anchored at the triple point of water. The dry net
# cooling at ambient is held fixed here; under a real clear sky moister air
# radiates more and lowers it, so dew needs a higher humidity.
latent = 44e3          # J/mol, rough
humidity = 0.70


def vapour_pressure(T):
    return 611.7 * np.exp(-latent / R * (1 / T - 1 / 273.16))


# Far from the anchor, the constant latent heat still gives 1 atm at boiling
# within 15 percent.
assert abs(vapour_pressure(373.15) / atm - 1) < 0.15


def dew_heat(T):
    excess = humidity * vapour_pressure(T_air) - vapour_pressure(T)
    return h_c * latent * max(excess, 0.0) / (3.5 * R * atm)


threshold = vapour_pressure(T_air - full_drop) / vapour_pressure(T_air)
dew_point_drop = T_air - brentq(
    lambda T: vapour_pressure(T) - humidity * vapour_pressure(T_air), 250, 300)
dew_drop = steady_drop(grey_emission, P0, h_c, dew_heat)
assert dew_point_drop < dew_drop < full_drop

T_lin = T_air - linear_drop
T_full = T_air - full_drop
residual = grey_emission(T_lin) - absorbed - h_c * linear_drop


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Ambient temperature", T_air, "K", 1)
show("Emissivity", emissivity, "")
show("Net cooling at ambient P0", P0, "W/m2", 1)
show("Total heat-gain coefficient H", H, "W/(m2 K)")
show("Emitted flux at ambient", E_air, "W/m2", 1)
show("Absorbed sky flux", absorbed, "W/m2", 1)
show("Absorbed / emitted at ambient", absorbed / E_air, "", 3)
show("Effective sky temperature",
     (absorbed / (emissivity * sigma))**0.25, "K", 1)
show("Radiative part h_r", h_r, "W/(m2 K)")
show("Non-radiative part h_c", h_c, "W/(m2 K)")
show("Linear drop P0/H", linear_drop, "K")
show("Linear surface temperature", T_lin, "K")
show("Linear loss of emission, h_r*D0", h_r * linear_drop, "W/m2", 1)
show("Non-radiative gain, h_c*D0", h_c * linear_drop, "W/m2", 1)
show("True emission at linear temperature", grey_emission(T_lin), "W/m2", 1)
show("Residual net cooling there", residual, "W/m2")
show("Emission curvature E''", curvature, "W/(m2 K2)", 4)
show("Second-order correction", second_order, "K", 3)
show("Drop from full balance", full_drop, "K", 3)
show("Surface temperature, full balance", T_full, "K")
show("Emission at full solution", grey_emission(T_full), "W/m2", 1)
show("Non-radiative gain at full solution", h_c * full_drop, "W/m2", 1)
show("Remainder ratio on halving the load", remainder_ratio, "")
show("Heat capacity per area", heat_capacity, "J/(m2 K)", 0)
show("Time constant C/H", tau, "s", 0)
show("Linear drop after one time constant",
     linear_drop * (1 - np.exp(-1)), "K")
show("Full-model drop after one time constant", drop_at_tau, "K")
show("8-13 um emitter: emitted flux", E_window, "W/m2", 1)
show("8-13 um emitter: h_r", h_r_window, "W/(m2 K)")
show("8-13 um emitter: h_c for same H", H - h_r_window, "W/(m2 K)")
show("8-13 um emitter: full drop", window_drop, "K", 3)
show("If 10 W/(m2 K) were h_c alone: total H", H + h_r, "W/(m2 K)")
show("If h_c alone: linear drop", misread_linear, "K")
show("If h_c alone: full drop", misread_full, "K")
show("Windy case h_c", h_c_wind, "W/(m2 K)", 1)
show("Windy case full drop", wind_drop, "K")
show("Absorbed sunlight in sunny case", sunlight, "W/m2", 1)
show("Sunny case full drop", sun_drop, "K")
show("Latent heat of water used (rough)", latent / 1e3, "kJ/mol", 0)
show("Relative humidity above which dew forms, net cooling at ambient held fixed", 100 * threshold, "%", 0)
show("Relative humidity in dew case", 100 * humidity, "%", 0)
show("Dew point below ambient in dew case", dew_point_drop, "K", 1)
show("Latent heat gain in dew case", dew_heat(T_air - dew_drop), "W/m2", 0)
show("Full drop in dew case", dew_drop, "K", 1)
print("all tests passed")
```

Running it gives:

```
Ambient temperature: 300.0 K
Emissivity: 0.95
Net cooling at ambient P0: 100.0 W/m2
Total heat-gain coefficient H: 10.00 W/(m2 K)
Emitted flux at ambient: 436.3 W/m2
Absorbed sky flux: 336.3 W/m2
Absorbed / emitted at ambient: 0.771
Effective sky temperature: 281.1 K
Radiative part h_r: 5.82 W/(m2 K)
Non-radiative part h_c: 4.18 W/(m2 K)
Linear drop P0/H: 10.00 K
Linear surface temperature: 290.00 K
Linear loss of emission, h_r*D0: 58.2 W/m2
Non-radiative gain, h_c*D0: 41.8 W/m2
True emission at linear temperature: 381.0 W/m2
Residual net cooling there: 2.84 W/m2
Emission curvature E'': 0.0582 W/(m2 K2)
Second-order correction: 0.291 K
Drop from full balance: 10.302 K
Surface temperature, full balance: 289.70 K
Emission at full solution: 379.4 W/m2
Non-radiative gain at full solution: 43.1 W/m2
Remainder ratio on halving the load: 8.01
Heat capacity per area: 2400 J/(m2 K)
Time constant C/H: 240 s
Linear drop after one time constant: 6.32 K
Full-model drop after one time constant: 6.36 K
8-13 um emitter: emitted flux: 140.6 W/m2
8-13 um emitter: h_r: 2.22 W/(m2 K)
8-13 um emitter: h_c for same H: 7.78 W/(m2 K)
8-13 um emitter: full drop: 10.107 K
If 10 W/(m2 K) were h_c alone: total H: 15.82 W/(m2 K)
If h_c alone: linear drop: 6.32 K
If h_c alone: full drop: 6.40 K
Windy case h_c: 20.0 W/(m2 K)
Windy case full drop: 3.89 K
Absorbed sunlight in sunny case: 30.0 W/m2
Sunny case full drop: 7.15 K
Latent heat of water used (rough): 44 kJ/mol
Relative humidity above which dew forms, net cooling at ambient held fixed: 53 %
Relative humidity in dew case: 70 %
Dew point below ambient in dew case: 5.9 K
Latent heat gain in dew case: 20 W/m2
Full drop in dew case: 8.2 K
all tests passed
```
